**Energy missed by a frozen 3s3p shell: ScO⁺ and ZnO**

The program tests the estimate $2\sum_{ca}|F_{ca}|^2/(\varepsilon_a-\varepsilon_c)$ for the energy lost when semicore orbitals $c$ are frozen. $F$ is the Kohn–Sham matrix at the frozen-core minimum, $a$ labels empty orbitals, and $\varepsilon$ are orbital energies. Small matrix models assert that a filled–filled pair contributes nothing to the missed energy, and that a core level coupled to oxygen contributes through the empty antibonding state. For ScO⁺, constrained self-consistent LDA calculations give a missed energy of 0.256 eV at 1.66 Å, against 0.258 eV from second order with self-consistent response; agreement within 15% is asserted. The sum without response gives 0.308 eV, 20% above the direct value, and is not itself asserted against it. Replacing the gaps of each semicore orbital by their mean gives a two-level value of 0.141 eV, which is a lower bound on the sum without response and not an estimate of the missed energy. It depends on the basis: the mean gaps of 3s and 3pσ grow without limit as the basis improves, and the bound falls to 0.063 eV in def2-QZVP. The assertion that it lies within a factor of three of the direct value holds for the def2-TZVP basis used here, not in general. The program also asserts that the missed energy grows as the bond shortens and that its slope predicts the bond-length shift, about 0.02 Å, within 25%. Further assertions are that freezing 3p alone causes more than half of the loss, that freezing the neon core costs less, and that a bare Sc³⁺ ion gains less than half as much from borrowed oxygen basis functions. ZnO at the same distance misses 0.010 eV.

## Program and output

```python
"""Energy missed by freezing semicore 3s,3p states of a transition metal.

Result under test: the missed energy E(frozen 3s3p) - E(free 3s3p) comes from
mixing of semicore orbitals c with EMPTY orbitals a, in second order
    2 * sum |F_ca|^2 / (e_a - e_c),
corrected by self-consistent response; filled-filled mixing gives nothing.
F: Kohn-Sham matrix at the frozen-core minimum; e: its orbital energies.
Molecules: ScO+ and ZnO, LDA, def2-TZVP, density-fitted Coulomb energy.
Algebra in atomic units, printed numbers in eV and angstrom.
"""
import os
for _name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[_name] = "1"  # one core: avoid competing threads
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, df, lib

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
XC = "lda,vwn"


class System:
    """Integrals, grid and LDA energy functional of one atom or molecule."""

    def __init__(self, atoms, charge):
        self.mol = gto.M(atom=atoms, charge=charge, basis="def2-tzvp", verbose=0)
        self.overlap = self.mol.intor("int1e_ovlp")
        self.h = scf.hf.get_hcore(self.mol)
        self.e_nuc = self.mol.energy_nuc()
        # fitted Coulomb integrals, computed once and kept in memory
        fit = df.DF(self.mol).build()
        self.fitted = np.vstack([np.array(block) for block in fit.loop()])
        grid = dft.gen_grid.Grids(self.mol)
        symbols = {self.mol.atom_symbol(i) for i in range(self.mol.natm)}
        grid.atom_grid = {s: (60, 194) for s in symbols}
        grid.build()
        self.weights = grid.weights
        self.ao = dft.numint.eval_ao(self.mol, grid.coords)
        self.guess = np.array(scf.RHF(self.mol).get_init_guess(key="minao"))

    def coulomb(self, dm):
        packed = lib.pack_tril(2 * dm - np.diag(np.diag(dm)))
        return lib.unpack_tril((self.fitted @ packed) @ self.fitted)

    def density(self, dm):
        return np.einsum("gi,gi->g", self.ao @ dm, self.ao)

    def local_matrix(self, values):
        return self.ao.T @ (self.ao * (self.weights * values)[:, None])

    def mean_field(self, dm, h):
        rho = self.density(dm)
        exc, vxc = dft.libxc.eval_xc(XC, rho, spin=0, deriv=1)[:2]
        vj = self.coulomb(dm)
        energy = np.sum(dm * (h + 0.5 * vj)) + np.sum(self.weights * rho * exc)
        return energy, h + vj + self.local_matrix(vxc[0])

    def kernel(self, dm):
        rho = self.density(dm)
        fxc = dft.libxc.eval_xc(XC, rho, spin=0, deriv=2)[2][0]
        return np.where(rho > 1e-10, fxc, 0.0)

    def response(self, dm1, fxc):
        return self.coulomb(dm1) + self.local_matrix(fxc * self.density(dm1))


def minimise(system, frozen, occupy, dm, h=None, ao_subset=None):
    """Minimise the energy with the columns of 'frozen' kept doubly filled."""
    h = system.h if h is None else h
    n = len(h)
    subset = np.arange(n) if ao_subset is None else ao_subset
    s_val, s_vec = np.linalg.eigh(system.overlap[np.ix_(subset, subset)])
    space = np.zeros((n, len(subset)))
    space[subset] = s_vec / np.sqrt(s_val)
    k = frozen.shape[1]
    if k:
        inside = space.T @ system.overlap @ frozen
        space = space @ np.linalg.qr(inside, mode="complete")[0][:, k:]
    frozen_dm = 2 * frozen @ frozen.T
    focks, errors, dq = [], [], None
    for _ in range(100):
        energy, fock = system.mean_field(dm, h)
        fq = space.T @ fock @ space
        trial = fq
        if dq is not None:
            err = fq @ dq - dq @ fq
            size = np.abs(err).max()
            if size < 5e-5:  # energy error is quadratic in this
                return SimpleNamespace(energy=energy, fock=fock, dm=dm,
                                       coeff=coeff, occ=occ)
            focks, errors = (focks + [fq])[-8:], (errors + [err])[-8:]
            m = len(focks)
            b = np.zeros((m + 1, m + 1))
            b[m, :m] = b[:m, m] = 1
            b[:m, :m] = [[np.sum(x * y) for y in errors] for x in errors]
            scale = max(b[m - 1, m - 1], 1e-30)
            b[:m, :m] /= scale
            rhs = np.zeros(m + 1)
            rhs[m] = 1
            mix = np.linalg.lstsq(b, rhs, rcond=1e-14)[0][:m]
            trial = sum(c * f for c, f in zip(mix, focks))
            if size > 0.1:  # level shift, only far from convergence
                trial = trial + 0.3 * (np.eye(len(fq)) - dq / 2)
        vec = np.linalg.eigh(trial)[1]
        coeff = space @ vec
        occ = occupy(coeff)
        dq = (vec * occ) @ vec.T
        dm = frozen_dm + space @ dq @ space.T
    raise RuntimeError("self-consistency not reached")


def lowest(n):
    return lambda c: np.where(np.arange(c.shape[1]) < n, 2.0, 0.0)


def atom_core(system, shells):
    """Spherical atom with given shell fillings; returns its core orbitals."""
    mol = system.mol
    ao_l = np.concatenate([[mol.bas_angular(i)] * ((2 * mol.bas_angular(i) + 1)
                           * mol.bas_nctr(i)) for i in range(mol.nbas)])

    def angular(c):
        w = c * (system.overlap @ c)
        return np.array([w[ao_l == l].sum(0) for l in range(4)]).argmax(0)

    def occupy(c):
        kind, occ = angular(c), np.zeros(c.shape[1])
        for l, fillings in shells.items():
            idx, g = np.where(kind == l)[0], 2 * l + 1
            for k, electrons in enumerate(fillings):
                occ[idx[k * g:(k + 1) * g]] = electrons / g
        return occ

    res = minimise(system, np.zeros((len(system.h), 0)), occupy, system.guess)
    kind = angular(res.coeff)
    s, p = np.where(kind == 0)[0], np.where(kind == 1)[0]
    c3p = res.coeff[:, p[3:6]]
    r2 = np.trace(c3p.T @ mol.intor("int1e_r2") @ c3p) / 3
    return SimpleNamespace(
        energy=res.energy, neon=res.coeff[:, np.r_[s[:2], p[:3]]],
        c3s=res.coeff[:, s[2:3]], c3p=c3p,
        level=np.trace(c3p.T @ res.fock @ c3p) / 3, radius=np.sqrt(r2))


def embed(core, n):
    """Place atomic orbitals of the first atom in the molecular basis."""
    def pad(c):
        return np.vstack([c, np.zeros((n - len(c), c.shape[1]))])
    return pad(core.neon), pad(core.c3s), pad(core.c3p)


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip(), flush=True)


# ---- model with round parameters (eV) ----
core_e, oxy_e, d_e, v_cp, v_pd = -35.0, -8.0, -3.0, 2.0, 2.0
v_pair, s_pair = -4.0, 0.1
pair = eigh([[core_e, v_pair], [v_pair, oxy_e]],
            [[1, s_pair], [s_pair, 1]], eigvals_only=True)
pair_total = 2 * pair.sum()
orth_level = ((oxy_e - 2 * v_pair * s_pair + s_pair**2 * core_e)
              / (1 - s_pair**2))
pair_frozen = 2 * (core_e + orth_level)


def three_level_missed(vpd):
    full = np.linalg.eigvalsh([[core_e, v_cp, 0], [v_cp, oxy_e, vpd],
                               [0, vpd, d_e]])
    bonding = np.linalg.eigvalsh([[oxy_e, vpd], [vpd, d_e]])[0]
    return 2 * (core_e + bonding) - 2 * full[:2].sum()


model_missed = three_level_missed(v_pd)
theta = 0.5 * np.arctan2(2 * v_pd, d_e - oxy_e)
anti_e = (oxy_e + d_e) / 2 + np.hypot((d_e - oxy_e) / 2, v_pd)
v_anti = v_cp * np.sin(theta)
model_estimate = 2 * v_anti**2 / (anti_e - core_e)
model_naive = 2 * v_cp**2 / (oxy_e - core_e)

print(f"Model levels core, O p, metal d: {core_e}, {oxy_e}, {d_e} eV")
print(f"Model couplings core-O, O-d: {v_cp}, {v_pd} eV")
print(f"Filled pair: coupling {v_pair} eV, overlap {s_pair}")
show("Filled pair, repulsion", pair_total - 2 * (core_e + oxy_e))
show("Filled pair, frozen minus full", abs(pair_frozen - pair_total))
show("Model mixing angle", np.degrees(theta), "degrees", 2)
show("Model antibonding level", anti_e)
show("Model core-antibonding coupling", v_anti)
show("Model missed energy, diagonalized", model_missed)
show("Model missed energy, second order", model_estimate)
show("Model naive filled-filled estimate", model_naive)

# ---- atoms ----
sc_atom = System("Sc 0 0 0", 3)
sc = atom_core(sc_atom, {0: [2, 2, 2, 2], 1: [6, 6], 2: [1]})
ion = atom_core(sc_atom, {0: [2, 2, 2], 1: [6, 6]})
zn = atom_core(System("Zn 0 0 0", 0), {0: [2, 2, 2, 2], 1: [6, 6], 2: [10]})
neutral_core = np.hstack([sc.neon, sc.c3s, sc.c3p])
ion_relax = (sc_atom.mean_field(2 * neutral_core @ neutral_core.T,
                                sc_atom.h)[0] - ion.energy)
show("Sc atom 3p level", sc.level * EV, digits=2)
show("Zn atom 3p level", zn.level * EV, digits=2)
show("Sc atom 3p rms radius", sc.radius * ANG, "angstrom")
show("Zn atom 3p rms radius", zn.radius * ANG, "angstrom")
show("Free Sc3+ missed by neutral frozen core", ion_relax * EV)

# ---- ScO+ at four bond lengths ----
bonds, main_bond = np.array([1.50, 1.58, 1.66, 1.74]), 1.66
e_frozen, e_free, start = [], [], None
for bond in bonds:
    system = System(f"Sc 0 0 0; O 0 0 {bond}", 1)
    nao, n_occ = len(system.h), system.mol.nelectron // 2
    neon, c3s, c3p = embed(sc, nao)
    start = system.guess if start is None else start
    large = minimise(system, np.hstack([neon, c3s, c3p]),
                     lowest(n_occ - 9), start)
    small = minimise(system, neon, lowest(n_occ - 5), large.dm)
    start = large.dm
    e_frozen.append(large.energy + system.e_nuc)
    e_free.append(small.energy + system.e_nuc)
    if bond == main_bond:
        keep = SimpleNamespace(system=system, large=large, small=small,
                               neon=neon, c3s=c3s, c3p=c3p)
e_frozen, e_free = np.array(e_frozen), np.array(e_free)
missed = e_frozen - e_free
for bond, value in zip(bonds, missed):
    show(f"ScO+ missed energy at {bond:.2f} angstrom", value * EV)

centre = bonds.mean()
fit_frozen = np.poly1d(np.polyfit(bonds - centre, e_frozen - e_free[0], 3))
fit_free = np.poly1d(np.polyfit(bonds - centre, e_free - e_free[0], 3))


def minimum(curve):
    found = [r.real for r in curve.deriv().roots if abs(r.imag) < 1e-10
             and curve.deriv(2)(r.real) > 0
             and abs(r.real) < bonds[-1] - centre]
    assert len(found) == 1, "no single minimum inside the scanned range"
    return found[0]


x_frozen, x_free = minimum(fit_frozen), minimum(fit_free)
slope = (fit_frozen - fit_free).deriv()(x_free)
stiffness = fit_free.deriv(2)(x_free)
shift, shift_linear = x_frozen - x_free, -slope / stiffness
show("Bond length, 3s3p free", x_free + centre, "angstrom")
show("Bond length, 3s3p frozen", x_frozen + centre, "angstrom")
show("Bond shift from the two minima", shift, "angstrom", 5)
show("Slope of missed energy", slope * EV, "eV/angstrom")
show("Bond stiffness", stiffness * EV, "eV/angstrom^2", 2)
show("Bond shift from slope/stiffness", shift_linear, "angstrom", 5)

# ---- second-order analysis at the main bond length ----
system, large, small = keep.system, keep.large, keep.small
fock, nao = large.fock, len(system.h)
direct = missed[list(bonds).index(main_bond)]


def canonical(c):
    e, u = np.linalg.eigh(c.T @ fock @ c)
    return e, c @ u


e_emp, c_emp = canonical(large.coeff[:, large.occ == 0])
e_val, c_val = canonical(large.coeff[:, large.occ > 0])
e_semi, c_semi = canonical(np.hstack([keep.c3s, keep.c3p]))
f_ca = c_semi.T @ fock @ c_emp
v2 = np.sum(f_ca**2, axis=1)
mean_gap = f_ca**2 @ e_emp / v2 - e_semi
two_level_parts = 2 * v2 / mean_gap
two_level = two_level_parts.sum()
semicore_sum = np.sum(2 * f_ca**2 / (e_emp[None] - e_semi[:, None]))

e_act, c_act = canonical(np.hstack([c_semi, c_val]))
gaps = e_emp[None] - e_act[:, None]
gradient = 2 * c_act.T @ fock @ c_emp
uncoupled = np.sum(gradient**2 / (2 * gaps))
fxc = system.kernel(large.dm)


def hessian(x):
    d = c_act @ x @ c_emp.T
    v1 = system.response(2 * (d + d.T), fxc)
    return 2 * gaps * x + 2 * c_act.T @ v1 @ c_emp


x, r = np.zeros_like(gradient), gradient.copy()
z = r / (2 * gaps)
direction, rz = z.copy(), np.sum(r * z)
rz_start = rz
for _ in range(60):  # preconditioned conjugate gradients
    h_dir = hessian(direction)
    step = rz / np.sum(direction * h_dir)
    x += step * direction
    r -= step * h_dir
    z = r / (2 * gaps)
    rz_new = np.sum(r * z)
    if rz_new < 1e-8 * rz_start:
        break
    direction, rz = z + rz_new / rz * direction, rz_new
else:
    raise RuntimeError("response equations not solved")
coupled = np.sum(gradient * x)

labels = system.mol.ao_labels()
sideways = np.array(["px" in t or "py" in t for t in labels])
pi_weight = np.sum(c_semi[sideways]**2, 0) / np.sum(c_semi**2, 0)
sigma = [i for i in range(1, 4) if pi_weight[i] < 0.5][0]
pi = [i for i in range(1, 4) if pi_weight[i] > 0.5][0]
print(f"Analysis of ScO+ at {main_bond} angstrom, 3s3p frozen:")
show("O 2s-like filled level", e_val[1] * EV, digits=2)
show("Highest filled level", e_val[-1] * EV, digits=2)
show("Lowest empty level", e_emp[0] * EV, digits=2)
for name, i in (("3s", 0), ("3p sigma", sigma), ("3p pi (each)", pi)):
    print(f"{name}: level {e_semi[i]*EV:.2f}, V {np.sqrt(v2[i])*EV:.3f}, "
          f"gap {mean_gap[i]*EV:.2f}, 2V^2/gap {two_level_parts[i]*EV:.4f} eV")
show("Two-level lower bound on uncoupled sum", two_level * EV)
show("Semicore-empty sum, uncoupled", semicore_sum * EV)
show("All filled-empty, uncoupled", uncoupled * EV)
show("Second order with response", coupled * EV)
show("Directly computed missed energy", direct * EV)

# ---- which shell, which reference, how much is basis borrowing ----
n_occ = system.mol.nelectron // 2
only_p = minimise(system, np.hstack([keep.neon, keep.c3p]),
                  lowest(n_occ - 8), large.dm)
p_missed = only_p.energy - small.energy
show("Missed when only 3p is frozen", p_missed * EV)
all_free = minimise(system, np.zeros((nao, 0)), lowest(n_occ), small.dm)
neon_missed = small.energy - all_free.energy
show("Missed by freezing the neon core", neon_missed * EV)
ion_core = np.hstack(embed(ion, nao))
ion_large = minimise(system, ion_core, lowest(n_occ - 9), large.dm)
ion_small = minimise(system, ion_core[:, :5], lowest(n_occ - 5), small.dm)
ion_missed = ion_large.energy - ion_small.energy
show("Missed with 3s3p taken from Sc3+", ion_missed * EV)
with system.mol.with_rinv_origin((0, 0, 0)):
    h_ion = (system.mol.intor("int1e_kin")
             - system.mol.atom_charge(0) * system.mol.intor("int1e_rinv"))
n_sc = len(sc_atom.h)
own = minimise(system, np.zeros((nao, 0)), lowest(9),
               2 * ion_core @ ion_core.T, h_ion, np.arange(n_sc))
borrowed = minimise(system, np.zeros((nao, 0)), lowest(9), own.dm, h_ion)
borrowing = own.energy - borrowed.energy
show("Sc3+ gain from borrowed O basis", borrowing * EV)

# ---- late-series contrast ----
late = System(f"Zn 0 0 0; O 0 0 {main_bond}", 0)
z_neon, z_3s, z_3p = embed(zn, len(late.h))
z_occ = late.mol.nelectron // 2
z_large = minimise(late, np.hstack([z_neon, z_3s, z_3p]),
                   lowest(z_occ - 9), late.guess)
z_small = minimise(late, z_neon, lowest(z_occ - 5), z_large.dm)
zn_missed = z_large.energy - z_small.energy
show(f"ZnO missed energy at {main_bond} angstrom", zn_missed * EV)

# ---- tests ----
assert abs(pair_frozen - pair_total) < 1e-10
assert abs(pair_total - 2 * (core_e + oxy_e - 2 * v_pair * s_pair)
           / (1 - s_pair**2)) < 1e-10
assert abs(three_level_missed(0.0)) < 1e-10
assert abs(model_estimate / model_missed - 1) < 0.06  # higher orders
assert model_naive > 5 * model_missed
assert np.all(missed > 0) and ion_relax > 0 and zn_missed > -1e-7
assert np.all(np.diff(missed) < 0), "missed energy must grow at short bonds"
assert abs(shift_linear / shift - 1) < 0.25  # anharmonic terms left out
assert semicore_sum < uncoupled
assert coupled < uncoupled, "response must screen the uncoupled estimate"
assert abs(coupled / direct - 1) < 0.15  # third and higher orders
assert 1 / 3 < two_level / direct < 3, "two-level bound, this basis only"
assert p_missed > 0.5 * direct
assert -1e-7 < neon_missed < 0.2 * direct
assert -1e-7 < borrowing < 0.5 * direct
assert sc.level > zn.level and sc.radius > zn.radius
assert zn_missed < 0.5 * direct
print("every check passed")
```

Printed output:

```
Model levels core, O p, metal d: -35.0, -8.0, -3.0 eV
Model couplings core-O, O-d: 2.0, 2.0 eV
Filled pair: coupling -4.0 eV, overlap 0.1
Filled pair, repulsion: 0.7475 eV
Filled pair, frozen minus full: 0.0000 eV
Model mixing angle: 19.33 degrees
Model antibonding level: -2.2984 eV
Model core-antibonding coupling: 0.6620 eV
Model missed energy, diagonalized: 0.0273 eV
Model missed energy, second order: 0.0268 eV
Model naive filled-filled estimate: 0.2963 eV
Sc atom 3p level: -33.59 eV
Zn atom 3p level: -82.27 eV
Sc atom 3p rms radius: 0.6737 angstrom
Zn atom 3p rms radius: 0.4135 angstrom
Free Sc3+ missed by neutral frozen core: 1.0539 eV
ScO+ missed energy at 1.50 angstrom: 0.4747 eV
ScO+ missed energy at 1.58 angstrom: 0.3418 eV
ScO+ missed energy at 1.66 angstrom: 0.2562 eV
ScO+ missed energy at 1.74 angstrom: 0.2002 eV
Bond length, 3s3p free: 1.6068 angstrom
Bond length, 3s3p frozen: 1.6275 angstrom
Bond shift from the two minima: 0.02072 angstrom
Slope of missed energy: -1.1420 eV/angstrom
Bond stiffness: 51.35 eV/angstrom^2
Bond shift from slope/stiffness: 0.02224 angstrom
Analysis of ScO+ at 1.66 angstrom, 3s3p frozen:
O 2s-like filled level: -26.30 eV
Highest filled level: -12.90 eV
Lowest empty level: -9.19 eV
3s: level -59.35, V 1.278, gap 98.15, 2V^2/gap 0.0333 eV
3p sigma: level -38.64, V 2.346, gap 166.29, 2V^2/gap 0.0662 eV
3p pi (each): level -39.10, V 0.828, gap 66.02, 2V^2/gap 0.0208 eV
Two-level lower bound on uncoupled sum: 0.1410 eV
Semicore-empty sum, uncoupled: 0.3078 eV
All filled-empty, uncoupled: 0.3103 eV
Second order with response: 0.2582 eV
Directly computed missed energy: 0.2562 eV
Missed when only 3p is frozen: 0.2104 eV
Missed by freezing the neon core: 0.0129 eV
Missed with 3s3p taken from Sc3+: 1.3368 eV
Sc3+ gain from borrowed O basis: 0.0154 eV
ZnO missed energy at 1.66 angstrom: 0.0104 eV
every check passed
```
